# Why deformation-potential optical phonons allow a relaxation time and polar ones do not: test program

```python
"""
RESULT UNDER TEST
Linearized Boltzmann equation, equilibrium phonons of one energy omega.
If the scattering strength depends on energies only (deformation-potential
optical phonons), every odd perturbation decays with one local time tau(E).
If it varies as 1/q^2 (polar optical phonons), scattering-in couples tau(E)
to tau(E +- omega), and no perturbation-independent local time exists.

SYMBOLS (atomic units; T means k_B T)
E electron energy, k wave number, m density-of-states mass, mc conduction mass
N Bose number, D optical deformation potential, rho crystal mass density
kappa = 1/eps_inf - 1/eps_0, eta = chemical potential / T
out = scattering-out rate; inn = rate multiplying tau at the partner energy
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

pc = sc.physical_constants
HARTREE_J = pc["Hartree energy"][0]
BOHR = pc["Bohr radius"][0]
TIME = pc["atomic unit of time"][0]
EV = sc.e / HARTREE_J
ANG = 1e-10 / BOHR
NM = 10 * ANG
KELVIN = sc.k / HARTREE_J
PS = 1e-12 / TIME
GPA = 1e9 * BOHR**3 / HARTREE_J
GCM3 = 1e3 * BOHR**3 / sc.m_e
PERCC = 1e6 * BOHR**3
KVCM = 1e5 * sc.e * BOHR / HARTREE_J
MOB = sc.e * TIME / sc.m_e * 1e4          # atomic unit of mobility in cm2/Vs

# Rough typical parameters of the two named cases
ml, mt = 1.6, 0.08
md = (ml * mt**2) ** (1 / 3)
mc = 3 / (1 / ml + 2 / mt)
eps_inf, eps_0 = 10.9, 12.9
gaas = dict(kind="polar", m=0.067, mc=0.067, omega=0.036 * EV, valleys=1,
            kappa=1 / eps_inf - 1 / eps_0, eps=eps_0, cl=140 * GPA,
            E1=8 * EV, rho=5.3 * GCM3, nonpar=0.6 / EV)
ge = dict(kind="deformation", m=md, mc=mc, omega=0.037 * EV, valleys=4,
          D=5.5 * EV / ANG, rho=5.3 * GCM3, eps=16.0, cl=150 * GPA,
          E1=11 * EV, nonpar=0.3 / EV)
ge_intervalley = dict(ge, D=3.0 * EV / ANG, omega=0.028 * EV)
T300 = 300 * KELVIN
density = 1e16 * PERCC
thickness = 100 * NM


def dos(m, E):
    """States per volume and energy, one spin, one valley."""
    return m**1.5 * np.sqrt(2 * E) / (2 * np.pi**2)


def channel(mat, E, sign, T):
    """Out and in rates for absorption (sign=+1) or emission (sign=-1)."""
    w = mat["omega"]
    N = 1 / np.expm1(w / T)
    n = N if sign > 0 else N + 1
    partner = E + sign * w
    is_open = partner > 0
    p = np.where(is_open, partner, 2 * w)
    if mat["kind"] == "deformation":
        out = np.pi * mat["D"]**2 / (mat["rho"] * w) * n * dos(mat["m"], p)
        inn = 0 * out
    else:
        k, kp = np.sqrt(2 * mat["m"] * E), np.sqrt(2 * mat["m"] * p)
        L = np.log((k + kp) / np.abs(k - kp))
        out = mat["kappa"] * mat["m"] * w * n * L / k
        inn = out * ((k**2 + kp**2) / (2 * k * kp) - 1 / L) * kp / k
    return np.where(is_open, out, 0.0), np.where(is_open, inn, 0.0)


def ladder(mat, T, base, power=0, eta=-40.0, extra=None, keep_in=True,
           rungs=40):
    """Solve the coupled equations at base + n omega, drive (E/T)**power."""
    w = mat["omega"]
    E = np.asarray(base)[:, None] + w * np.arange(rungs)
    A = np.zeros((len(E), rungs, rungs))
    i = np.arange(rungs)
    for sign in (1, -1):
        out, inn = channel(mat, E, sign, T)
        block = ((1 + np.exp(eta - E / T))
                 / (1 + np.exp(eta - (E + sign * w) / T)))
        A[:, i, i] += out * block
        if keep_in:
            rows = i[:-1] if sign > 0 else i[1:]
            A[:, rows, rows + sign] -= (inn * block)[:, rows]
    if extra is not None:
        A[:, i, i] += extra(E)
    drive = (E / T) ** power
    return E, np.linalg.solve(A, drive[..., None])[..., 0]


nodes, node_weights = np.polynomial.legendre.leggauss(60)
nodes, node_weights = (nodes + 1) / 2, node_weights / 2


def energy_weights(mat):
    w = mat["omega"]
    return w * nodes**2, (2 * w * nodes * node_weights)[:, None]


def mobility(mat, T, eta=-40.0, **options):
    base, dE = energy_weights(mat)
    E, tau = ladder(mat, T, base, eta=eta, **options)
    f = 1 / (np.exp(E / T - eta) + 1)
    top = np.sum(dE * E**1.5 * tau * f * (1 - f))
    return 2 * top / (3 * mat["mc"] * T * np.sum(dE * np.sqrt(E) * f))


def find_eta(mat, T, n):
    base, dE = energy_weights(mat)
    E = base[:, None] + mat["omega"] * np.arange(40)

    def excess(eta):
        f = 1 / (np.exp(E / T - eta) + 1)
        return np.log(2 * mat["valleys"] * np.sum(dE * dos(mat["m"], E) * f) / n)
    return brentq(excess, -30, 10)


# --- Test: derivative of the full nonlinear collision integral (m = T = 1)
xg, wg = np.polynomial.legendre.leggauss(200)
wg = wg / 2


def decay_rate(coupling, shape, order, E=2.0, w=1.4, eta=1.0):
    """Decay rate of f0(1-f0) shape(E) P_order(cos), at cos = 1."""
    N = 1 / np.expm1(w)
    fermi = lambda e: 1 / (np.exp(e - eta) + 1)

    def collision(s):
        f = fermi(E) + s * fermi(E) * (1 - fermi(E)) * shape(E)
        total = 0.0
        for sign in (1, -1):
            p = E + sign * w
            if p <= 0:
                continue
            forward, back = (N, N + 1) if sign > 0 else (N + 1, N)
            fp = fermi(p) + s * fermi(p) * (1 - fermi(p)) * shape(p) * xg**order
            q2 = 2 * E + 2 * p - 4 * np.sqrt(E * p) * xg
            net = fp * (1 - f) * back - f * (1 - fp) * forward
            total += np.sqrt(p) * np.sum(wg * coupling(q2) * net)
        return total
    s = 1e-2
    slope = (collision(s) - collision(-s)) / (2 * s)
    return -slope / (fermi(E) * (1 - fermi(E)) * shape(E))


def predicted_rate(polar, shape, E=2.0, w=1.4, eta=1.0):
    N, total = 1 / np.expm1(w), 0.0
    for sign, n in ((1, N), (-1, N + 1)):
        p = E + sign * w
        block = (1 + np.exp(eta - E)) / (1 + np.exp(eta - p))
        a, b = 2 * E + 2 * p, 4 * np.sqrt(E * p)
        L = np.log((np.sqrt(p) + np.sqrt(E)) / abs(np.sqrt(p) - np.sqrt(E)))
        A0, A1 = (L / b, (a * L / b - 1) / b) if polar else (1.0, 0.0)
        total += np.sqrt(p) * n * block * (A0 - A1 * shape(p) / shape(E))
    return total


flat = lambda q2: 1 + 0 * q2
inverse = lambda q2: 1 / q2
linear = lambda q2: q2
shapes = (lambda e: np.sqrt(e), lambda e: e**1.5)
odd_flat = [decay_rate(flat, h, 1) for h in shapes]
odd_polar = [decay_rate(inverse, h, 1) for h in shapes]
odd_q2 = [decay_rate(linear, h, 1) for h in shapes]
even_flat = [decay_rate(flat, h, 0) for h in shapes]
for j, h in enumerate(shapes):
    assert abs(odd_flat[j] / predicted_rate(False, h) - 1) < 1e-8
    assert abs(odd_polar[j] / predicted_rate(True, h) - 1) < 1e-8
for pair in (odd_polar, odd_q2, even_flat):
    assert abs(pair[1] - pair[0]) > 0.03 * abs(pair[0])
# q^2 coupling returns momentum with the opposite sign to polar coupling
assert (odd_q2[1] - odd_q2[0]) * (odd_polar[1] - odd_polar[0]) < 0
# Nearly elastic, anisotropic scattering: the (1 - cos) time is recovered
soft, E_soft = 1e-4, 2.0
screened = lambda q2: 1 / (q2 + 1)
k2_soft = 2 * E_soft
elastic_rate = (2 / np.expm1(soft) + 1) * np.sqrt(E_soft) * np.sum(
    wg * (1 - xg) * screened(2 * k2_soft * (1 - xg)))
for h in shapes:
    soft_rate = decay_rate(screened, h, 1, E=E_soft, w=soft)
    assert abs(soft_rate / elastic_rate - 1) < 1e-3


# --- Test: absolute rates from a golden-rule sum over k-space
def golden_rule(mat, E, m_perp, m_axis, T):
    w, width = mat["omega"], 0.001 * EV
    N = 1 / np.expm1(w / T)
    Emax = E + w + 8 * width
    Kp, Kz, n = np.sqrt(2 * m_perp * Emax), np.sqrt(2 * m_axis * Emax), 600
    kp = ((np.arange(n) + 0.5) * Kp / n)[:, None]
    kz = ((np.arange(2 * n) + 0.5) * Kz / n - Kz)[None, :]
    k0 = np.sqrt(2 * m_axis * E)
    Ef = kp**2 / (2 * m_perp) + kz**2 / (2 * m_axis)
    delta = lambda d: np.exp(-d**2 / (2 * width**2)) / np.sqrt(2 * np.pi) / width
    if mat["kind"] == "polar":
        M2 = 2 * np.pi * w * mat["kappa"] / (kp**2 + (kz - k0)**2)
    else:
        M2 = mat["D"]**2 / (2 * mat["rho"] * w)
    rate = 2 * np.pi * M2 * (N * delta(Ef - E - w) + (N + 1) * delta(Ef - E + w))
    rate = rate * kp / (2 * np.pi)**2 * (Kp / n) * (Kz / n)
    return rate.sum(), (rate * kz / k0).sum()


E_test = 0.1 * EV
for mat, mp, ma in ((gaas, 0.067, 0.067), (ge, mt, ml)):
    summed = golden_rule(mat, E_test, mp, ma, T300)
    formula = [sum(channel(mat, E_test, s, T300)[j] for s in (1, -1))
               for j in (0, 1)]
    assert abs(summed[0] / formula[0] - 1) < 3e-3
    assert abs(summed[1] - formula[1]) < 3e-3 * formula[0]

# Four L valleys: average inverse-mass tensor is isotropic
axes = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
inverse_mass = sum(np.eye(3) / mt + (1 / ml - 1 / mt) * np.outer(a, a)
                   for a in axes) / 4
assert np.allclose(inverse_mass, np.eye(3) / mc)


# --- Test: mobility from the velocity correlation of random flights
def random_flights(mat, T, events, particles, rng):
    w = mat["omega"]
    E = rng.gamma(2.5, T, particles)      # equilibrium weighted by speed^2
    v0, c, total = np.sqrt(E), np.ones(particles), np.zeros(particles)
    for _ in range(events):
        absorb = channel(mat, E, 1, T)[0]
        rate = absorb + channel(mat, E, -1, T)[0]
        total += np.sqrt(E) / v0 * c / rate
        new = np.where(rng.random(particles) * rate < absorb, E + w, E - w)
        r = rng.random(particles)
        if mat["kind"] == "polar":
            b = 2 * np.sqrt(E * new)
            hi = (np.sqrt(E) + np.sqrt(new))**2
            lo = (np.sqrt(E) - np.sqrt(new))**2
            x = np.clip((E + new - hi * (lo / hi)**r) / b, -1, 1)
        else:
            x = 2 * r - 1
        turn = np.cos(2 * np.pi * rng.random(particles))
        c = c * x + np.sqrt(np.maximum(0, (1 - c**2) * (1 - x**2))) * turn
        c = np.clip(c, -1, 1)
        E = new
    total /= mat["mc"]
    return total.mean(), total.std() / np.sqrt(particles)


rng = np.random.default_rng(7)
mu_gaas, mu_ge = mobility(gaas, T300), mobility(ge, T300)
mu_gaas_out = mobility(gaas, T300, keep_in=False)
mc_gaas = random_flights(gaas, T300, 40, 200000, rng)
mc_ge = random_flights(ge, T300, 12, 200000, rng)
assert abs(mc_gaas[0] - mu_gaas) < 4 * mc_gaas[1]
assert abs(mc_ge[0] - mu_ge) < 4 * mc_ge[1]
assert mc_gaas[0] - mu_gaas_out > 8 * mc_gaas[1]
assert max(mc_gaas[1] / mu_gaas, mc_ge[1] / mu_ge) < 0.02

# --- Polar ladder under two driving forces
base = np.array([0.014 * EV])
E_lad, tau_field = ladder(gaas, T300, base)
_, heat = ladder(gaas, T300, base, power=1)
tau_heat = heat / (E_lad / T300)
_, tau_out = ladder(gaas, T300, base, keep_in=False)
_, tau_long = ladder(gaas, T300, base, rungs=80)
assert np.allclose(tau_field[0, :5], tau_long[0, :5], rtol=1e-6)
assert np.all(tau_field[0, :10] > tau_out[0, :10])
assert abs(tau_heat[0, 0] / tau_field[0, 0] - 1) > 0.03
temperatures = (30, 100, 300, 400)
gain = [mobility(gaas, t * KELVIN) / mobility(gaas, t * KELVIN, keep_in=False)
        for t in temperatures]
assert 1 < gain[0] < gain[1] < gain[2]

# --- Confined channel: angular moment of polar coupling in a 10 nm well
W = 10 * NM
z = (np.arange(120) + 0.5) * W / 120
profile = 2 / W * np.sin(np.pi * z / W)**2 * W / 120
phi = (np.arange(64) + 0.5) * np.pi / 64
k1, k2 = (np.sqrt(2 * 0.067 * e) for e in (T300, T300 + gaas["omega"]))
Q = np.sqrt(k1**2 + k2**2 - 2 * k1 * k2 * np.cos(phi))
strength = np.array([profile @ np.exp(-q * abs(z[:, None] - z)) @ profile / q
                     for q in Q])
well_ratio = np.sum(np.cos(phi) * strength) / np.sum(strength)
assert well_ratio > 0.05


# --- Sizes of neglected effects
def acoustic(mat):
    return lambda E: (2 * np.pi * mat["E1"]**2 * T300 / mat["cl"]
                      * dos(mat["m"], E))


def impurity(mat):
    qs2 = 4 * np.pi * density / (mat["eps"] * T300)

    def rate(E):
        k = np.sqrt(2 * mat["m"] * E)
        b = 4 * k**2 / qs2
        return (2 * np.pi * density * mat["m"] / (mat["eps"]**2 * k**3)
                * (np.log1p(b) - b / (1 + b)))
    return rate


# Acoustic rate against the inelastic golden rule with omega_q = sound * q
sound = np.sqrt(gaas["cl"] / gaas["rho"])
k_ac = np.sqrt(2 * 0.067 * 0.05 * EV)
pref = gaas["E1"]**2 * 0.067 / (4 * np.pi * gaas["rho"] * sound * k_ac)
ac_sum = sum(quad(lambda q: q**2 * (1 / np.expm1(sound * q / T300) + add),
                  1e-9, 2 * (k_ac + s * 0.067 * sound))[0]
             for s, add in ((1, 0), (-1, 1))) * pref
assert abs(ac_sum / acoustic(gaas)(0.05 * EV) - 1) < 0.02
# Impurity rate against the (1 - cos) golden-rule integral
qs2 = 4 * np.pi * density / (eps_0 * T300)
imp_sum = quad(lambda u: 2 * u / (4 * k_ac**2 * u + qs2)**2, 0, 1,
               points=[0.001, 0.01, 0.1], limit=200)[0]
imp_sum *= 2 * np.pi * density * (4 * np.pi / eps_0)**2 * dos(0.067, 0.05 * EV)
assert abs(imp_sum / impurity(gaas)(0.05 * EV) - 1) < 1e-5


def intervalley(E):
    return 3 * sum(channel(ge_intervalley, E, s, T300)[0] for s in (1, -1))


def energy_loss(mat, Te):
    """Mean power given to optical phonons by electrons at temperature Te."""
    b, dE = energy_weights(mat)
    E = b[:, None] + mat["omega"] * np.arange(40)
    weight = dE * np.sqrt(E) * np.exp(-E / Te)
    up, down = (channel(mat, E, s, T300)[0] for s in (1, -1))
    norm = weight.sum()
    return (mat["omega"] * np.sum(weight * (down - up)) / norm,
            mat["omega"] * np.sum(weight * up) / norm)


def heating(mat, mu, field):
    step = 1e-3 * T300
    slope = (energy_loss(mat, T300 + step)[0]
             - energy_loss(mat, T300 - step)[0]) / (2 * step)
    return mu * field**2 / (slope * T300)


for mat in (gaas, ge):
    net, scale = energy_loss(mat, T300)
    assert abs(net) < 1e-8 * scale


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", T300 / KELVIN, "K")
show("Thermal energy", T300 / EV, "eV")
show("GaAs mass", gaas["m"], "m_e")
show("GaAs phonon energy", gaas["omega"] / EV, "eV")
print(f"GaAs eps_inf, eps_0: {eps_inf}, {eps_0}")
show("GaAs Bose number", 1 / np.expm1(gaas["omega"] / T300))
print(f"Ge masses l, t, dos, cond: {ml}, {mt}, {md:.4f}, {mc:.4f} m_e")
show("Ge phonon energy", ge["omega"] / EV, "eV")
show("Ge optical D", ge["D"] * ANG / EV, "eV/angstrom")
show("Ge mass density", ge["rho"] / GCM3, "g/cm3")
for mat, name in ((gaas, "GaAs"), (ge, "Ge")):
    print(f"{name} acoustic potential, stiffness: {mat['E1'] / EV:.3g} eV, "
          f"{mat['cl'] / GPA:.3g} GPa")
print(f"Ge intervalley D, phonon: {ge_intervalley['D'] * ANG / EV:.3g} "
      f"eV/angstrom, {ge_intervalley['omega'] / EV:.3g} eV")
print("Decay-rate ratio for two energy shapes (model units):")
for name, pair in (("odd, constant coupling", odd_flat),
                   ("odd, 1/q^2 coupling", odd_polar),
                   ("odd, q^2 coupling", odd_q2),
                   ("isotropic, constant coupling", even_flat)):
    show("  " + name, pair[1] / pair[0], digits=5)
for mat, name in ((gaas, "GaAs"), (ge, "Ge")):
    for s, process in ((1, "absorption"), (-1, "emission")):
        o, i = channel(mat, 0.05 * EV, s, T300)
        print(f"{name} 0.050 eV {process} out, in: "
              f"{float(o) * PS:.4f}, {float(i) * PS:.4f} 1/ps")
for j in range(3):
    print(f"GaAs {E_lad[0, j] / EV:.3f} eV tau out-only, field, heat: "
          f"{tau_out[0, j] / PS:.4f}, {tau_field[0, j] / PS:.4f}, "
          f"{tau_heat[0, j] / PS:.4f} ps")
_, tau_ge = ladder(ge, T300, np.array([0.05 * EV]))
show("Ge tau at 0.050 eV", tau_ge[0, 0] / PS, "ps")
show("GaAs polar mobility, full", mu_gaas * MOB, "cm2/Vs")
show("GaAs polar mobility, out-only", mu_gaas_out * MOB, "cm2/Vs")
print(f"GaAs random flights: {mc_gaas[0] * MOB:.0f} +- "
      f"{mc_gaas[1] * MOB:.0f} cm2/Vs")
show("Ge optical mobility", mu_ge * MOB, "cm2/Vs")
print(f"Ge random flights: {mc_ge[0] * MOB:.0f} +- {mc_ge[1] * MOB:.0f} cm2/Vs")
for t, g in zip(temperatures, gain):
    show(f"GaAs full/out-only mobility at {t} K", g)
show("10 nm GaAs well, first/zeroth moment", well_ratio)
print("Neglected effects (carriers = impurities):")
show("Density", density / PERCC, "cm^-3")
for mat, name, mu in ((gaas, "GaAs", mu_gaas), (ge, "Ge", mu_ge)):
    eta = find_eta(mat, T300, density)
    show(name + " mobility with acoustic",
         mobility(mat, T300, extra=acoustic(mat)) * MOB, "cm2/Vs")
    show(name + " mobility with impurities",
         mobility(mat, T300, extra=impurity(mat)) * MOB, "cm2/Vs")
    show(name + " degeneracy change of mobility",
         100 * (mobility(mat, T300, eta=eta) / mu - 1), "%", 3)
    show(name + " nonparabolic mass rise at 2.5 kT",
         100 * 2 * mat["nonpar"] * 2.5 * T300, "%", 2)
    show(name + " electron heating at 0.1 kV/cm",
         100 * heating(mat, mu, 0.1 * KVCM), "%", 3)
show("Ge mobility with intervalley",
     mobility(ge, T300, extra=intervalley) * MOB, "cm2/Vs")
show("Ge mobility, acoustic + intervalley", mobility(
    ge, T300, extra=lambda E: acoustic(ge)(E) + intervalley(E)) * MOB, "cm2/Vs")
show("GaAs (plasmon/phonon energy)^2",
     4 * np.pi * density / (eps_inf * 0.067) / gaas["omega"]**2, digits=2)
show("GaAs level broadening / kT at 0.050 eV",
     1 / tau_out[0, 1] / T300, digits=2)
alpha = gaas["kappa"] * np.sqrt(0.067 / (2 * gaas["omega"]))
show("GaAs zero-temperature polaron mass rise", 100 * alpha / 6, "%", 2)
show("GaAs L/Gamma population (gap 0.29 eV)",
     4 * (0.22 / 0.067)**1.5 * np.exp(-0.29 * EV / T300), digits=2)
show("GaAs 100 nm subband spacing / kT",
     3 * np.pi**2 / (2 * 0.067 * thickness**2) / T300, digits=2)
print("success")
```

Printed output:

```
Temperature: 300 K
Thermal energy: 0.02585 eV
GaAs mass: 0.067 m_e
GaAs phonon energy: 0.036 eV
GaAs eps_inf, eps_0: 10.9, 12.9
GaAs Bose number: 0.3306
Ge masses l, t, dos, cond: 1.6, 0.08, 0.2172, 0.1171 m_e
Ge phonon energy: 0.037 eV
Ge optical D: 5.5 eV/angstrom
Ge mass density: 5.3 g/cm3
GaAs acoustic potential, stiffness: 8 eV, 140 GPa
Ge acoustic potential, stiffness: 11 eV, 150 GPa
Ge intervalley D, phonon: 3 eV/angstrom, 0.028 eV
Decay-rate ratio for two energy shapes (model units):
  odd, constant coupling: 1
  odd, 1/q^2 coupling: 0.7046
  odd, q^2 coupling: 1.1391
  isotropic, constant coupling: -17.763
GaAs 0.050 eV absorption out, in: 2.2008, 1.5530 1/ps
GaAs 0.050 eV emission out, in: 5.2062, 0.9932 1/ps
Ge 0.050 eV absorption out, in: 0.1632, 0.0000 1/ps
Ge 0.050 eV emission out, in: 0.2639, 0.0000 1/ps
GaAs 0.014 eV tau out-only, field, heat: 0.4091, 0.5891, 1.0170 ps
GaAs 0.050 eV tau out-only, field, heat: 0.1350, 0.2641, 0.2498 ps
GaAs 0.086 eV tau out-only, field, heat: 0.1137, 0.2391, 0.2125 ps
Ge tau at 0.050 eV: 2.341 ps
GaAs polar mobility, full: 9702 cm2/Vs
GaAs polar mobility, out-only: 5467 cm2/Vs
GaAs random flights: 9767 +- 72 cm2/Vs
Ge optical mobility: 5.119e+04 cm2/Vs
Ge random flights: 51078 +- 234 cm2/Vs
GaAs full/out-only mobility at 30 K: 1.073
GaAs full/out-only mobility at 100 K: 1.219
GaAs full/out-only mobility at 300 K: 1.775
GaAs full/out-only mobility at 400 K: 2.007
10 nm GaAs well, first/zeroth moment: 0.4835
Neglected effects (carriers = impurities):
Density: 1e+16 cm^-3
GaAs mobility with acoustic: 8897 cm2/Vs
GaAs mobility with impurities: 8070 cm2/Vs
GaAs degeneracy change of mobility: -0.387 %
GaAs nonparabolic mass rise at 2.5 kT: 7.8 %
GaAs electron heating at 0.1 kV/cm: 0.0843 %
Ge mobility with acoustic: 5575 cm2/Vs
Ge mobility with impurities: 2.678e+04 cm2/Vs
Ge degeneracy change of mobility: -0.0392 %
Ge nonparabolic mass rise at 2.5 kT: 3.9 %
Ge electron heating at 0.1 kV/cm: 6.47 %
Ge mobility with intervalley: 1.723e+04 cm2/Vs
Ge mobility, acoustic + intervalley: 4548 cm2/Vs
GaAs (plasmon/phonon energy)^2: 0.015
GaAs level broadening / kT at 0.050 eV: 0.19
GaAs zero-temperature polaron mass rise: 1.2 %
GaAs L/Gamma population (gap 0.29 eV): 0.00032
GaAs 100 nm subband spacing / kT: 0.065
success
```
